# Logarithmic photon cost of a larger contact array

A contact hole goes missing when too few photons are absorbed in its resist volume. If the number of contacts grows while the permitted number of missing holes stays the same, each contact must become more reliable. The derivation below finds a mean absorbed count that suffices, and shows that it grows with the logarithm of the number of contacts.

## Premises and conventions

All logarithms written $\ln$ are natural. The symbols are:

- $M$: number of contacts in the array, an integer with $M\ge 1$.
- $n_i$: number of photons absorbed in the collecting volume of contact $i$.
- $N$: mean of $n_i$, the same positive number for every contact.
- $r$: threshold ratio, with $0<r<1$.
- $F$: largest permitted expected number of missing holes, with $0<F<M$.

The model rests on four premises.

1. **Poisson counts.** Each $n_i$ has the Poisson distribution $P(n_i=j)=e^{-N}N^j/j!$ for $j=0,1,2,\dots$
2. **Sharp threshold.** Contact $i$ is missing if $n_i\le rN$, and is open otherwise. Photon counting is the sole source of randomness.
3. **Fixed ratio.** When $N$ changes, $r$ stays the same. The threshold count $rN$ therefore moves in proportion to the mean: a higher dose is paired with a proportionally higher threshold.
4. **Independence.** The counts of different contacts are independent.

Let $p=P(n_i\le rN)$ be the probability that a given contact is missing. The requirement on the array is

$$
Mp\le F .
$$

The left side is the expected number of missing holes. To see this, give each contact an indicator that equals 1 if the contact is missing and 0 if it is open. Each indicator has mean $p$, and the mean of a sum is the sum of the means. This step holds with or without premise 4, which enters later through the probability of a flawless array.

## Step 1: replace the tail by an exponential average

Take any number $t\ge 0$ and compare two functions of the count $n$: the indicator of the event $n\le rN$, and the exponential $e^{t(rN-n)}$.

- If $n\le rN$, the indicator is 1 and the exponent is not negative, so the exponential is at least 1.
- If $n>rN$, the indicator is 0 and the exponential is positive.

The exponential is thus at least as large as the indicator for every $n$. Averaging both over the distribution of $n$ keeps the inequality:

$$
p\le e^{trN}\,\langle e^{-tn}\rangle .
$$

The average follows from the Poisson distribution and the power series of the exponential function:

$$
\langle e^{-tn}\rangle
=e^{-N}\sum_{j=0}^{\infty}\frac{(Ne^{-t})^j}{j!}
=\exp\!\left[N(e^{-t}-1)\right].
$$

Together these give a family of bounds, one for each $t$:

$$
p\le \exp\!\left[N g(t)\right],\qquad g(t)=rt+e^{-t}-1 .
$$

## Step 2: choose the tightest bound

The bound is tightest where $g$ is smallest. Its derivatives are

$$
g'(t)=r-e^{-t},\qquad g''(t)=e^{-t}>0 .
$$

The first derivative vanishes at $t_*=-\ln r$. Since $r<1$, this value is positive and satisfies the condition $t\ge0$. Since $g''>0$, it is the minimum. Inserting $e^{-t_*}=r$ gives

$$
g(t_*)=-r\ln r+r-1=-J(r),
$$

with the rate function

$$
J(r)=1-r+r\ln r .
$$

The missing-hole probability therefore obeys

$$
p\le e^{-NJ(r)} .
$$

This is the Chernoff bound for the lower tail of a Poisson count.

## Step 3: check the sign and size of the rate function

Division by $J(r)$ will be needed, so its sign matters. Its derivative is $J'(r)=-1+\ln r+1=\ln r$, and $J(1)=0$. Hence

$$
J(r)=\int_r^1(-\ln s)\,ds .
$$

The integrand is positive for $0<s<1$, so $J(r)>0$ for every permitted $r$. Three consequences follow.

- As $r\to0$, $r\ln r\to0$ and $J\to1$. The bound then approaches $e^{-N}$, the probability of absorbing no photon at all.
- Since $J'(r)<0$, a threshold closer to the mean gives a smaller rate and a weaker exponential suppression.
- Since $-\ln s\ge 1-s$, integration gives $J(r)\ge(1-r)^2/2$. The relative margin $1-r$ thus sets a floor under the rate.

## Step 4: impose the array budget

Multiplying the single-contact bound by $M$ gives

$$
Mp\le M e^{-NJ(r)} .
$$

The requirement $Mp\le F$ is met whenever the right side is at most $F$. Taking logarithms, which preserves the order of positive numbers, turns this condition into

$$
NJ(r)\ge \ln\frac{M}{F}.
$$

Dividing by the positive number $J(r)$ gives the sufficient mean count:

$$
\boxed{\,N\ge N_s,\qquad N_s=\frac{\ln(M/F)}{1-r+r\ln r}\,}
$$

Every mean at or above $N_s$ meets the budget, provided that $r$ is held fixed.

Premise 4 adds a statement about the whole array. With independent contacts, the probability of no missing hole is $(1-p)^M$. Bernoulli's inequality then gives

$$
P(\text{no missing hole})=(1-p)^M\ge 1-Mp\ge 1-F .
$$

For $F<1$, the budget on the expected number is therefore also a guarantee on the chance of a flawless array.

## Step 5: find the cost of a tenfold larger array

Replace $M$ by $10M$ and keep $F$ and $r$ unchanged. Since $\ln(10M/F)=\ln(M/F)+\ln 10$, the sufficient mean rises by

$$
\boxed{\,\Delta N_s=\frac{\ln 10}{1-r+r\ln r}\,}
$$

absorbed photons per contact. This increment depends on $r$ alone: it is the same for every decade of $M$. The relative increase is

$$
\frac{\Delta N_s}{N_s}=\frac{\ln 10}{\ln(M/F)},
$$

in which the threshold ratio cancels.

The logarithm applies to the count *per contact*. The mean number of photons absorbed in all collecting volumes is $MN_s$, which a tenfold rise in $M$ multiplies by $10\,[1+\ln10/\ln(M/F)]$. The factor 10 comes from the number of contacts, and the bracket from their stricter reliability.

## Step 6: show that the logarithmic coefficient is sharp

So far $N_s$ is sufficient. A smaller mean might also meet the budget, so the next question is how far below $N_s$ such a mean can lie. The answer needs a lower bound on $p$.

Let $k=\lfloor rN\rfloor$ be the largest integer not above $rN$, and suppose first that $rN\ge1$, so that $k\ge1$. The tail contains the single term $j=k$, hence $p\ge e^{-N}N^k/k!$. Stirling's bound $k!\le e\sqrt{k}\,(k/e)^k$, valid for $k\ge1$, gives

$$
p\ge\frac{1}{e\sqrt{k}}\exp\!\left[-N+k+k\ln\frac{N}{k}\right]
=\frac{e^{-NJ(x)}}{e\sqrt{k}},\qquad x=\frac{k}{N}\le r .
$$

The ratio $x$ must now be replaced by $r$. From the integral form of $J$, and because $-\ln s$ decreases with $s$,

$$
J(x)-J(r)=\int_x^r(-\ln s)\,ds\le (r-x)\ln\frac1x\le\frac1N\ln\frac Nk .
$$

The last step uses $rN-k<1$. Therefore $e^{-NJ(x)}\ge (k/N)\,e^{-NJ(r)}$, and

$$
p\ge\frac{\sqrt{k}}{eN}\,e^{-NJ(r)} .
$$

For any number $y\ge1$, $\lfloor y\rfloor\ge y/2$. Thus $k\ge rN/2$, which gives

$$
p\ge\frac1e\sqrt{\frac{r}{2N}}\;e^{-NJ(r)} .
$$

If a mean $N$ meets the budget $Mp\le F$, this lower bound forces

$$
NJ(r)\ge\ln\frac MF-1-\frac12\ln\frac{2N}{r}.
$$

For a mean $N\le N_s$, replacing $N$ by $N_s$ in the last logarithm lowers the right side or leaves it unchanged. With $\ln(M/F)=N_sJ(r)$, the result is

$$
N_s-N\le\frac{1+\tfrac12\ln(2N_s/r)}{J(r)} .
$$

The case $rN<1$ remains. There the contact is missing when no photon is absorbed, so $p=e^{-N}>e^{-1/r}$. If $\ln(M/F)\ge1/r$, then $Mp>F$, and no such mean meets the budget. The gap formula thus covers every admissible mean up to $N_s$ under the condition $\ln(M/F)\ge1/r$.

At fixed $F$ and $r$, $N_s$ grows in proportion to $\ln(M/F)$, while the permitted gap grows with the logarithm of $N_s$. The gap divided by $N_s$ tends to zero as $M\to\infty$. The smallest admissible mean therefore has the same leading coefficient, $1/J(r)$, and its average cost per decade, taken over many decades, tends to $\ln10/J(r)$. Over a single decade it can differ from this value, because the integer threshold $k$ advances in steps.

## Step 7: see what the fixed ratio contributes

The cost per decade depends on premise 3. Suppose instead that the threshold count is held at a fixed value $n_c$ while the mean $N>n_c$ rises. Putting $r=n_c/N$ into the bound of Step 2 gives the sufficient condition

$$
H(N)\ge\ln\frac MF,\qquad H(N)=N-n_c+n_c\ln\frac{n_c}{N}.
$$

Its derivative is $H'(N)=1-n_c/N$, which increases with $N$. Start at a mean $N_1$ that satisfies the condition with equality, and write $r_1=n_c/N_1$. A tenfold larger array requires $H$ to rise by $\ln10$. Because $H'$ is at least $1-r_1$ along the way, the extra count $\Delta N$ obeys

$$
\Delta N\le\frac{\ln 10}{1-r_1} .
$$

Since $r_1\ln r_1<0$, $J(r_1)<1-r_1$, and this cost is lower than $\ln10/J(r_1)$. With a fixed threshold count, the added photons also widen the relative margin. With a fixed ratio, the relative margin stays where it was. A cost per decade must therefore be quoted together with the quantity held constant.

## Step 8: convert the count to incident dose

Let $a$ be the area through which a contact collects photons, and let $\eta$ be the fraction of photons incident on $a$ that is absorbed in the collecting volume. A mean absorbed count $N$ then requires $N/\eta$ incident photons on average. Each carries the energy $hc/\lambda$, where $h$ is Planck's constant, $c$ the speed of light and $\lambda$ the vacuum wavelength. The incident dose, averaged over $a$, is

$$
D=\frac{N}{\eta a}\,\frac{hc}{\lambda}.
$$

At fixed $\eta$, $a$ and $\lambda$, dose is proportional to count, so it inherits the logarithmic law.

## Numerical illustration: a full wafer

Consider a wafer of diameter 300 mm that carries 10¹² holes, exposed at a wavelength of 13.5 nm. The budget is 0.1 expected missing holes on the whole wafer. The model resist has an assumed threshold ratio of 0.6, an assumed circular collecting area of diameter 20 nm, and an assumed absorbed fraction of 0.2. The results are those of this model.

The collecting areas together cover 0.444 percent of the wafer. The rate function and the logarithm of the budget are

- $J(r)=1-r+r\ln r$ = 0.09350
- $\ln(M/F)$ = 29.93

Their quotient gives the sufficient count, and the formulas of Steps 5 and 8 give the remaining entries.

| Quantity | Value |
|---|---|
| Sufficient mean count $N_s$ | 320.1 absorbed photons per contact |
| Incident dose at $N_s$ | 7.50 mJ/cm² |
| Extra count for ten times as many holes, fixed $r$ | 24.6 absorbed photons per contact |
| Extra incident dose for ten times as many holes | 0.577 mJ/cm² |
| Relative increase | 7.69 percent |

Here $\ln(M/F)$ exceeds $1/r$, so the gap formula of Step 6 applies. It gives a gap of at most 48.0 photons: no mean below 272 absorbed photons per contact can meet the budget in this model.

Now round the design up to a mean of 325 absorbed photons, which places the threshold at 195 photons. The exponential bound gives at most 0.0634 expected missing holes. Direct summation of the Poisson probabilities from zero up to the threshold gives 0.00448 expected missing holes. Both numbers are below the budget, and the probability of a flawless wafer is at least 0.900.

If the threshold count were instead held at its value for $N_s$, solving $H(N)=\ln(10M/F)$ would give an extra 5.68 absorbed photons per contact for the tenfold larger array, compared with 24.6 at fixed ratio.